# Stress-free walls between orthorhombic hafnia variants: verification in Python

```python
"""
Result under test: two strain variants of orthorhombic hafnia, each with the
lengths a, b, c (c polar) assigned to the three cubic axes, share a stress-free
planar wall only if they differ by exchange of the lengths on two axes p, q.
The reference normals are then (e_p + e_q)/sqrt2 and (e_p - e_q)/sqrt2.
Ui, Uj: diagonal stretches; D = Uj^2 - Ui^2; n: reference normal;
Q: relative rotation; m: deformed normal; P: spontaneous polarization.
Misfit: largest |ln(length ratio)| among directions in a plane.
Material inputs are rough typical values for ferroelectric HfO2 films.
"""
import itertools
import numpy as np
from scipy.optimize import least_squares
from scipy.constants import epsilon_0, elementary_charge

rng = np.random.default_rng(7)
a, b, c = 0.524, 0.501, 0.505          # nm
names = {a: "a", b: "b", c: "c"}


def unit(v):
    return v / np.linalg.norm(v)


def same_line(u, v):
    return np.linalg.norm(np.cross(u, v)) < 1e-6


def search_normals(D):
    """Find all planes on which the quadratic form D vanishes."""
    D = D / np.max(np.abs(np.linalg.eigvalsh(D)))

    def residual(x):
        n = unit(x)
        projector = np.eye(3) - np.outer(n, n)
        return (projector @ D @ projector).ravel()

    found = []
    for _ in range(24):
        fit = least_squares(residual, unit(rng.normal(size=3)), method="lm",
                            xtol=1e-14, ftol=1e-14, gtol=1e-14)
        if np.max(np.abs(fit.fun)) < 1e-8:
            n = unit(fit.x)
            if not any(same_line(n, old) for old in found):
                found.append(n)
    return found


def plane_misfit(normals, Li, Lj):
    """Extreme logarithmic length ratios within each plane."""
    t1 = np.cross(normals, np.array([0.31, 0.52, 0.79]))
    t1 /= np.linalg.norm(t1, axis=1)[:, None]
    t2 = np.cross(normals, t1)

    def metric(L):
        return [(x * y) @ L**2 for x, y in ((t1, t1), (t1, t2), (t2, t2))]

    i11, i12, i22 = metric(Li)
    j11, j12, j22 = metric(Lj)
    det_i = i11 * i22 - i12**2
    half_trace = (j11 * i22 + j22 * i11 - 2 * j12 * i12) / (2 * det_i)
    det_ratio = (j11 * j22 - j12**2) / det_i
    root = np.sqrt(np.maximum(half_trace**2 - det_ratio, 0))
    return np.maximum(abs(np.log(half_trace + root)),
                      abs(np.log(half_trace - root))) / 2


def matching_rotation(Ui, Uj, n):
    """Rotation that superposes the two deformed copies of the plane."""
    t1 = unit(np.cross(n, [0.31, 0.52, 0.79]))
    t2 = np.cross(n, t1)

    def frame(U):
        x = unit(U @ t1)
        z = unit(np.cross(x, U @ t2))
        return np.column_stack([x, np.cross(z, x), z])

    return frame(Ui) @ frame(Uj).T


# General lemma on a rotated, non-traceless difference, and two failures.
R = np.linalg.qr(rng.normal(size=(3, 3)))[0]
low, high = -0.03, 0.07
numerical = search_normals(R @ np.diag([low, 0, high]) @ R.T)
assert len(numerical) == 2
for sign in (1, -1):
    predicted = unit(np.sqrt(high) * R[:, 2] + sign * np.sqrt(-low) * R[:, 0])
    assert any(same_line(predicted, n) for n in numerical)
assert not search_normals(R @ np.diag([low, 0.002, high]) @ R.T)
assert not search_normals(R @ np.diag([0.0, 0.03, high]) @ R.T)

# Orientation states generated by the full cubic point group.
states = set()
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        op = np.zeros((3, 3), dtype=int)
        op[range(3), perm] = signs
        lengths = tuple((a, b, c)[k] for k in perm)
        states.add((lengths, tuple(int(x) for x in op @ [0, 0, 1])))
strains = sorted({s[0] for s in states})
assert len(states) == 12 and len(strains) == 6
state_pairs = list(itertools.combinations(sorted(states), 2))
n_180 = sum(s[0] == t[0] for s, t in state_pairs)

# Every pair of strain variants.
allowed = forbidden = one_neutral = two_neutral = 0
walls = {}
for si, sj in itertools.combinations(strains, 2):
    Li, Lj = np.array(si), np.array(sj)
    Ui, Uj = np.diag(Li), np.diag(Lj)
    found = search_normals(Uj @ Uj - Ui @ Ui)
    changed = np.flatnonzero(abs(Li - Lj) > 1e-12)
    if len(changed) == 3:
        assert not found
        forbidden += 1
        continue
    allowed += 1
    assert len(found) == 2
    p, q = changed
    for sign in (1, -1):
        predicted = np.zeros(3)
        predicted[p], predicted[q] = 1, sign
        assert any(same_line(unit(predicted), n) for n in found)
    L, S = max(Li[p], Li[q]), min(Li[p], Li[q])
    key = "".join(sorted(names[x] for x in (si[p], si[q])))
    pol_i = [np.array(s[1]) for s in states if s[0] == si]
    pol_j = [np.array(s[1]) for s in states if s[0] == sj]
    neutral = np.zeros((2, 2), dtype=int)
    largest_charge = 0.0
    for n in found:
        Q = matching_rotation(Ui, Uj, n)
        jump = Q @ Uj - Ui
        assert np.allclose(jump, np.outer(jump @ n, n), atol=1e-7)
        tilt = np.arccos((np.trace(Q) - 1) / 2)
        assert abs(np.sin(tilt) - (L**2 - S**2) / (L**2 + S**2)) < 1e-6
        relative = Q @ Uj @ np.linalg.inv(Ui) - np.eye(3)
        shear = np.linalg.norm(relative)
        assert abs(shear - (L / S - S / L)) < 1e-6
        assert abs(np.trace(relative)) < 1e-6
        m = unit(np.linalg.solve(Ui, n))
        turn = np.arccos(abs(m @ n))
        assert abs(turn - tilt / 2) < 1e-6
        for i, j in itertools.product(range(2), repeat=2):
            charge = abs((pol_i[i] - Q @ pol_j[j]) @ m)
            if charge < 1e-6:
                neutral[i, j] += 1
            else:
                partner = L if S == c else S
                expected = 2 * partner / np.hypot(partner, c)
                assert "c" in key and abs(charge - expected) < 1e-6
            largest_charge = max(largest_charge, charge)
    assert np.all(neutral == (1 if "c" in key else 2))
    one_neutral += int(np.sum(neutral == 1))
    two_neutral += int(np.sum(neutral == 2))
    walls[key] = (tilt, shear, turn, largest_charge)
assert n_180 + one_neutral + two_neutral + 4 * forbidden == len(state_pairs)

# Least misfit of cyclic pairs, also for a second set of lengths.
scan = rng.normal(size=(40000, 3))
scan /= np.linalg.norm(scan, axis=1)[:, None]
for trio in ((a, b, c), (0.50, 0.55, 0.52)):
    x, y, z = trio
    bound = min(abs(np.log(x / y)), abs(np.log(y / z)), abs(np.log(z / x)))
    for si, sj in itertools.combinations(itertools.permutations(trio), 2):
        Li, Lj = np.array(si), np.array(sj)
        if np.any(Li == Lj):
            continue
        lowest = plane_misfit(scan, Li, Lj).min()
        # The scan has finite angular spacing, so it ends slightly high.
        assert bound - 1e-7 < lowest < 1.01 * bound
        middle = np.argsort(Lj / Li)[1]
        best = np.sqrt(abs(Lj**2 - Li**2))
        best[middle] = 0
        best = unit(best)
        assert abs(plane_misfit(best[None, :], Li, Lj)[0] - bound) < 1e-7

Li, Lj = np.array([a, b, c]), np.array([b, c, a])
D_cycle = Lj**2 - Li**2
middle = np.argsort(Lj / Li)[1]
best = np.sqrt(abs(D_cycle))
best[middle] = 0
best = unit(best)
misfit = plane_misfit(best[None, :], Li, Lj)[0]
scan_min = plane_misfit(scan, Li, Lj).min()

# Sizes of neglected effects, from rough typical material values.
P = 0.50                 # C/m2
eps_r = 30.0
breakdown = 4.0          # MV/cm
shear_modulus = 80e9     # Pa
poisson = 0.30
grain = 10.0             # nm
piezo = 5e-12            # m/V, magnitude
drive = 3.0              # MV/cm
expansion_gap = 5e-6     # 1/K
delta_T = 60.0           # K
sigma = P * walls["ac"][3]
wall_field = sigma / (2 * epsilon_0 * eps_r) / 1e8
screening = sigma / elementary_charge / 1e4
clamp_strain = np.log(a / c) / 2
clamp_stress = 2 * shear_modulus * clamp_strain / 1e9
lame = 2 * shear_modulus * poisson / (1 - 2 * poisson)
e_parallel = misfit / 2
e_normal = -lame * e_parallel / (lame + 2 * shear_modulus)
coherent_stress = ((lame + 2 * shear_modulus) * e_parallel
                   + lame * e_normal) / 1e9
young = 2 * shear_modulus * (1 + poisson)
assert np.isclose(coherent_stress * 1e9, young * e_parallel / (1 - poisson**2))

print(f"Lattice lengths a, b, c: {a:.3f}, {b:.3f}, {c:.3f} nm")
print(f"Oriented states: {len(states)}; strain variants: {len(strains)}")
print(f"Strain pairs allowed: {allowed}; forbidden: {forbidden}")
print(f"All pairs of oriented states: {len(state_pairs)}")
print(f"  same strain, opposite P: {n_180}")
print(f"  allowed, two neutral normals: {two_neutral}")
print(f"  allowed, one neutral normal: {one_neutral}")
print(f"  no stress-free wall: {4 * forbidden}")
for key in ("ab", "ac", "bc"):
    tilt, shear, turn, charge = walls[key]
    print(f"Exchange {key[0]}-{key[1]}: lattice tilt {np.degrees(tilt):.3f} deg")
    print(f"  twinning shear {100 * shear:.3f} %")
    print(f"  turn of deformed normal {np.degrees(turn):.3f} deg")
    print(f"  largest bound charge {100 * P * charge:.2f} uC/cm2")
print("Cyclic pair (a,b,c) to (b,c,a):")
print("  diagonal of D: " + ", ".join(f"{x:.6f}" for x in D_cycle) + " nm2")
print(f"  det D: {np.prod(D_cycle):.3e} nm6")
print("  length ratios: " + ", ".join(f"{x:.5f}" for x in Lj / Li))
print(f"  least misfit, formula plane: {100 * misfit:.3f} %")
print(f"  least misfit, scan: {100 * scan_min:.3f} %")
print("  a best normal: " + ", ".join(f"{x:.4f}" for x in best))
for shift in (-0.001, 0.001):
    changed_misfit = abs(np.log((c + shift) / b))
    print(f"  misfit if c = {c + shift:.3f} nm: {100 * changed_misfit:.3f} %")
print(f"Rough inputs: P {100 * P:.0f} uC/cm2, permittivity {eps_r:.0f}")
print(f"  shear modulus {shear_modulus / 1e9:.0f} GPa, Poisson {poisson:.2f}")
print(f"  grain {grain:.0f} nm, breakdown {breakdown:.0f} MV/cm")
print(f"  piezo {piezo * 1e12:.0f} pm/V, drive {drive:.0f} MV/cm")
print(f"  expansion gap {expansion_gap:.0e} 1/K, heating {delta_T:.0f} K")
print(f"Charged a-c wall, field on one side at least {wall_field:.1f} MV/cm")
print(f"  ratio to breakdown field: {wall_field / breakdown:.1f}")
print(f"  screening density: {screening:.2e} electrons/cm2")
print(f"Unrotated a-c pair forced square, not in equilibrium: elastic strain {100 * clamp_strain:.2f} %")
print(f"  stress {clamp_stress:.2f} GPa")
print(f"Free a-c tilt, surface normal to an exchanged axis: relief {grain * np.tan(walls['ac'][0]):.2f} nm per grain")
print(f"Forbidden wall on the formula plane, coherent stress: {coherent_stress:.2f} GPa")
print(f"  misfit displacement per grain: {grain * misfit:.3f} nm")
print(f"  dislocation spacing, Burgers length b: {b / misfit:.0f} nm")
print(f"180-degree wall containing the polar axis, linear piezo misfit for field along that axis: {200 * piezo * drive * 1e8:.2f} %")
print(f"Absolute thermal change of cyclic-pair misfit, expansion gap between b and c: {100 * expansion_gap * delta_T:.3f} %")
print("success")
```

Output:

```
Lattice lengths a, b, c: 0.524, 0.501, 0.505 nm
Oriented states: 12; strain variants: 6
Strain pairs allowed: 9; forbidden: 6
All pairs of oriented states: 66
  same strain, opposite P: 6
  allowed, two neutral normals: 12
  allowed, one neutral normal: 24
  no stress-free wall: 24
Exchange a-b: lattice tilt 2.571 deg
  twinning shear 8.980 %
  turn of deformed normal 1.285 deg
  largest bound charge 0.00 uC/cm2
Exchange a-c: lattice tilt 2.116 deg
  twinning shear 7.388 %
  turn of deformed normal 1.058 deg
  largest bound charge 72.00 uC/cm2
Exchange b-c: lattice tilt 0.456 deg
  twinning shear 1.590 %
  turn of deformed normal 0.228 deg
  largest bound charge 70.43 uC/cm2
Cyclic pair (a,b,c) to (b,c,a):
  diagonal of D: -0.023575, 0.004024, 0.019551 nm2
  det D: -1.855e-06 nm6
  length ratios: 0.95611, 1.00798, 1.03762
  least misfit, formula plane: 0.795 %
  least misfit, scan: 0.795 %
  a best normal: 0.7394, 0.0000, 0.6733
  misfit if c = 0.504 nm: 0.597 %
  misfit if c = 0.506 nm: 0.993 %
Rough inputs: P 50 uC/cm2, permittivity 30
  shear modulus 80 GPa, Poisson 0.30
  grain 10 nm, breakdown 4 MV/cm
  piezo 5 pm/V, drive 3 MV/cm
  expansion gap 5e-06 1/K, heating 60 K
Charged a-c wall, field on one side at least 13.6 MV/cm
  ratio to breakdown field: 3.4
  screening density: 4.49e+14 electrons/cm2
Unrotated a-c pair forced square, not in equilibrium: elastic strain 1.85 %
  stress 2.95 GPa
Free a-c tilt, surface normal to an exchanged axis: relief 0.37 nm per grain
Forbidden wall on the formula plane, coherent stress: 0.91 GPa
  misfit displacement per grain: 0.080 nm
  dislocation spacing, Burgers length b: 63 nm
180-degree wall containing the polar axis, linear piezo misfit for field along that axis: 0.30 %
Absolute thermal change of cyclic-pair misfit, expansion gap between b and c: 0.030 %
success
```
